# Why the core contribution to NMR shielding is nearly a Lamb constant: verification in Python

```python
# Result under test (Gaussian atomic units, local Kohn-Sham potential, closed shell).
# Shielding at probe N, gauge origin d, of a set S of orbitals responding into states n:
#   sigma_ab = alpha^2 sum_s <s|(delta_ab r_d.r_N - r_d,a r_N,b)/r_N^3|s>
#            + 2 alpha^2 sum_{s,n} O^a_sn R^b_sn/(e_s - e_n),
#   R = (r-d) x grad, O = (r_N x grad)/r_N^3, r_N = r-N, r_d = r-d.
# "full": n runs over all states outside S; "naive": n runs over empty states only.
# Claims: full sets add to the total and are gauge invariant; the naive core drifts by
# X_ab = 2 alpha^2 sum_{c,v} O^a_cv ((Rnuc-d) x r_cv)_b; a spherical core gives the Lamb
# value (alpha^2/3) sum<1/r> at its nucleus and the traceless dipole tensor
# -(alpha^2/6) sum<r^2> (delta - 3 DD)/D^3 outside; the paramagnetic core term is second
# order in a non-spherical potential. Level: LDA(VWN), density fitting, even-tempered basis.
# Al has only diffuse f functions, so the size of its core dia zz-xx is not converged: with
# tight f functions it is about 1.6e-2 ppm for the 3z^2-r^2 potential on Al+ and about
# 0.11 ppm in AlF. The power of dV is not affected.
import numpy as np
from scipy import constants as sc
from pyscf import gto, scf, dft, df, lib
from pyscf.dft import rks

scf.hf.MUTE_CHKFILE = True
PPM = sc.alpha**2 * 1e6
BOHR = sc.physical_constants['Bohr radius'][0] * 1e10
EV = sc.physical_constants['Hartree energy in eV'][0]
EPS = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    EPS[i, j, k], EPS[j, i, k] = 1.0, -1.0

def ladder(a0, beta, ranges):
    return [[l, [a0 * beta**k, 1.0]] for l, (k0, k1) in enumerate(ranges) for k in range(k0, k1 + 1)]

BASIS = {'Al': ladder(0.04, 2.5, [(0, 15), (0, 11), (1, 8), (2, 3)]),
         'F': ladder(0.04, 2.5, [(1, 14), (1, 11), (2, 7), (3, 4)]),
         'H': ladder(0.04, 2.5, [(1, 7), (2, 4), (3, 3)])}
heavy_aux = ladder(0.1, 2.0, [(0, 19), (1, 10), (1, 9), (2, 6), (3, 5)])
AUX = {'Al': heavy_aux, 'F': heavy_aux, 'H': ladder(0.1, 2.0, [(1, 9), (2, 5), (3, 5)])}
fit_cache = {}

def pack(dm):
    dm = np.asarray(dm)
    return lib.pack_tril(dm + dm.T - np.diag(np.diag(dm)))

class FittedRKS(rks.RKS):
    # fitted Coulomb matrix in factorized form J = B (B^T rho), B = (ij|P) V^(-1/2)
    def get_j(self, mol=None, dm=None, hermi=1, omega=None):
        bmat = self._fit[0]
        return lib.unpack_tril(bmat @ (pack(dm) @ bmat))

def solve(atom, charge=0):
    mol = gto.M(atom=atom, basis=BASIS, charge=charge, spin=0, verbose=0)
    if atom not in fit_cache:
        aux = gto.M(atom=atom, basis=AUX, charge=charge, spin=0, verbose=0)
        int3c = np.asarray(df.incore.aux_e2(mol, aux, intor='int3c2e', aosym='s2ij'))
        v = aux.intor('int2c2e')
        s = 1 / np.sqrt(np.diag(v))
        w, u = np.linalg.eigh(v * s[:, None] * s[None, :])
        keep = w > 1e-10
        half = u[:, keep] * s[:, None] / np.sqrt(w[keep])
        fit_cache[atom] = (int3c @ half, int3c, half @ half.T)
    mf = FittedRKS(mol)
    mf._fit = fit_cache[atom]
    mf.xc, mf.direct_scf, mf.conv_tol = 'lda,vwn', False, 1e-9
    mf.grids.level = 2
    history = []
    mf.callback = lambda env: history.append((float(env['e_tot']), float(env['norm_gorb'])))
    mf.kernel()
    assert mf.converged, (history[:6], history[-8:])
    return mf

def coulomb_noise(mf):
    # departure from linearity in the density measures rounding noise of the Coulomb map
    bmat, int3c, vinv = mf._fit
    p = pack(mf.make_rdm1())
    maps = (lambda x: bmat @ (x @ bmat), lambda x: int3c @ (vinv @ (x @ int3c)))
    return [abs(f(p) - f(0.3 * p) - f(0.7 * p)).max() for f in maps]

SIGN = {'R': 1.0, 'O': 1.0}   # library sign conventions, fixed below against quadrature

def to_mo(mf, m):
    return mf.mo_coeff.T @ m @ mf.mo_coeff

def operators(mf, N, d):
    mol, n = mf.mol, mf.mol.nao
    with mol.with_common_origin(d):
        R = SIGN['R'] * mol.intor('int1e_cg_irxp', comp=3)
    with mol.with_rinv_origin(N), mol.with_common_origin(N):
        O = SIGN['O'] * mol.intor('int1e_prinvxp', comp=3)
        rinv = mol.intor('int1e_rinv')
        ip = mol.intor('int1e_iprinv', comp=3)
        a11 = mol.intor('int1e_cg_a11part', comp=9).reshape(3, 3, n, n)
    tr = np.einsum('aaij->ij', a11)
    scale = (rinv * tr).sum() / (tr * tr).sum()
    assert abs(scale * tr - rinv).max() < 1e-7 * abs(rinv).max()
    T = scale * a11 + np.einsum('aij,b->abij', ip + ip.transpose(0, 2, 1), N - d)
    D = 0.5 * (np.einsum('ab,ccij->abij', np.eye(3), T) - T.transpose(1, 0, 2, 3))
    return dict(R=to_mo(mf, R), O=to_mo(mf, O), D=to_mo(mf, D), rinv=to_mo(mf, rinv), e=mf.mo_energy)

def dia(op, S):
    return 2 * PPM * op['D'][:, :, S, S].sum(axis=2)

def para(op, S, T):
    den = op['e'][S][:, None] - op['e'][T][None, :]
    return 2 * PPM * np.einsum('ast,bst->ab', op['O'][:, S][:, :, T], op['R'][:, S][:, :, T] / den)

def outside(op, S):
    return [n for n in range(len(op['e'])) if n not in S]

def full(op, S):
    return dia(op, S) + para(op, S, outside(op, S))

def finite_field(op, S, B=2e-4):
    # diagonalize in the field, take d(sum of eigenvalues)/dm as an expectation value
    sig = np.zeros((3, 3))
    for b in range(3):
        for sgn in (1, -1):
            u = np.linalg.eigh(np.diag(op['e']) - 0.5j * sgn * B * op['R'][b])[1][:, S]
            for a in range(3):
                h = -1j * op['O'][a] + sgn * B * op['D'][a, b]
                sig[a, b] += sgn * 2 * np.einsum('is,is->', u.conj(), h @ u).real / (2 * B)
    return PPM * sig

def iso(t):
    return np.trace(t) / 3

def lamb(op, S):
    return 2 * PPM / 3 * op['rinv'][S, S].sum()

r_alf, r_hf = 1.65, 0.92
print(f"r_e/3 = {PPM*BOHR/3:.5f} ppm*angstrom ; alpha^2/3 = {PPM/3:.5f} ppm")
print(f"bond lengths: AlF {r_alf} angstrom, HF {r_hf} angstrom")
zero = np.zeros(3)
alp = solve('Al 0 0 0', 1)
core = [0, 1, 2, 3, 4]
noise = coulomb_noise(alp)
print(f"Al+ Coulomb rounding noise: factorized {noise[0]*EV:.1e} eV, explicit inverse {noise[1]*EV:.1e} eV")
assert noise[0] < 1e-9

# integrals against quadrature of their definitions (lowest nine orbitals of Al+)
dtest = np.array([0.7, -0.4, 1.1])
xyz, w = alp.grids.coords, alp.grids.weights
mo = dft.numint.eval_ao(alp.mol, xyz, deriv=1) @ alp.mo_coeff[:, :9]
r3 = np.linalg.norm(xyz, axis=1)**3
def quad_rot(vec, wt):
    g = np.einsum('abc,pb,cpj->apj', EPS, vec, mo[1:], optimize=True)
    return np.einsum('pi,apj->aij', mo[0] * wt[:, None], g, optimize=True)
Rq, Oq = quad_rot(xyz - dtest, w), quad_rot(xyz, w / r3)
rd = xyz - dtest
kern = 0.5 * (np.eye(3)[:, :, None] * (rd * xyz).sum(1) - np.einsum('pa,pb->abp', rd, xyz)) * w / r3
Dq = np.array([[mo[0].T @ (kern[a, b][:, None] * mo[0]) for b in range(3)] for a in range(3)])
op = operators(alp, zero, dtest)
SIGN['R'] = np.sign((op['R'][:, :9, :9] * Rq).sum())
SIGN['O'] = np.sign((op['O'][:, :9, :9] * Oq).sum())
op = operators(alp, zero, dtest)
for key, q in (('R', Rq), ('O', Oq), ('D', Dq)):
    assert abs(op[key][..., :9, :9] - q).max() < 2e-3 * abs(q).max()   # grid accuracy

# spherical core: finite-field tensor against radial quadrature of the Lamb integral
t = np.linspace(np.log(1e-6), np.log(15.0), 3000)
r = np.exp(t)
line = np.outer(r, [0.36, 0.48, 0.8])
nc = 2 * ((dft.numint.eval_ao(alp.mol, line) @ alp.mo_coeff[:, core])**2).sum(1)
rinv_q = 4 * np.pi * (nc * r**2).sum() * (t[1] - t[0])
r2_q = 4 * np.pi * (nc * r**5).sum() * (t[1] - t[0])
op_alp = operators(alp, zero, zero)
ff = finite_field(op_alp, core)
assert abs(ff - np.eye(3) * PPM / 3 * rinv_q).max() < 2e-3
assert abs(para(op_alp, core, outside(op_alp, core))).max() < 1e-4
print(f"Al+ core: sum<1/r> = {rinv_q/BOHR:.4f} 1/angstrom, sum<r^2> = {r2_q*BOHR**2:.4f} angstrom^2")
print(f"Al+ core: Lamb {PPM/3*rinv_q:.3f} ppm, finite field iso {iso(ff):.3f} ppm")
for name, S in (('1s', [0]), ('2s', [1]), ('2p', [2, 3, 4])):
    print(f"  Al+ {name}: energy {alp.mo_energy[S[0]]*EV:.2f} eV, Lamb {lamb(op_alp, S):.3f} ppm")

# remote probe: dipole law, and the same tensor with the gauge moved to the probe
P = np.array([0, 0, r_alf / BOHR])
dip = -PPM / 6 * r2_q * (np.eye(3) - 3 * np.diag([0, 0, 1.0])) / P[2]**3
op_n, op_p = operators(alp, P, zero), operators(alp, P, P)
rem = finite_field(op_n, core)
assert abs(rem - dip).max() < 5e-3 * abs(dip).max()      # core tail beyond the probe
shift = dia(op_p, core) - dia(op_n, core)
assert abs(full(op_p, core) - rem).max() < 0.02 * abs(shift).max()   # basis incompleteness
print(f"Al+ core at {r_alf} angstrom: xx {rem[0,0]:.4f}, zz {rem[2,2]:.4f}, iso {iso(rem):.4f} ppm")
print(f"  dipole law: xx {dip[0,0]:.4f}, zz {dip[2,2]:.4f} ppm")
print(f"  gauge at probe: dia xx {dia(op_p,core)[0,0]:.2f}, dia+para xx {full(op_p,core)[0,0]:.2f} ppm")

# power laws in an added potential of angular momentum l
rr = to_mo(alp, alp.mol.intor('int1e_rr').reshape(3, 3, alp.mol.nao, -1))
rsq = np.einsum('aaij->ij', rr)
zmat = to_mo(alp, alp.mol.intor('int1e_r'))[2]
def perturbed(V):
    e, u = np.linalg.eigh(np.diag(alp.mo_energy) + V)
    o = {k: u.T @ op_alp[k] @ u for k in ('R', 'O', 'D', 'rinv')}
    o['e'] = e
    dd = dia(o, core)
    return np.array([lamb(o, core) - lamb(op_alp, core), dd[2, 2] - dd[0, 0],
                     para(o, core, outside(o, core))[0, 0]])
cases = (('r^2', 0.4, 2, rsq, (1, None, None)), ('z', 0.2, 1, zmat, (2, 2, 2)),
         ('3z^2-r^2', 0.4, 2, 3 * rr[2, 2] - rsq, (2, 1, 2)))
for name, lam, pw, V, expect in cases:
    au = lam / EV * BOHR**pw
    a, b = perturbed(au * V), perturbed(2 * au * V)
    print(f"dV = {lam} eV/angstrom^{pw} * ({name}): dLamb {a[0]:.3e}, dia zz-xx {a[1]:.3e}, para xx {a[2]:.3e} ppm")
    powers = []
    for x, y, p in zip(a, b, expect):
        if p is None:
            assert abs(y) < 1e-5
            powers.append('zero')
        else:
            got = np.log2(y / x)
            assert abs(got - p) < 0.1     # next order in dV
            powers.append(f"{got:.3f}")
    print("  powers of dV:", ", ".join(powers))

# AlF
alf = solve(f'Al 0 0 0; F 0 0 {r_alf}')
noise = coulomb_noise(alf)
print(f"AlF Coulomb rounding noise: factorized {noise[0]*EV:.1e} eV, explicit inverse {noise[1]*EV:.1e} eV")
assert noise[0] < 1e-9
Al, F = alf.mol.atom_coords()
cAl, cF, val = [0, 2, 3, 4, 5], [1], [6, 7, 8, 9, 10]
occ = list(range(11))
pos = to_mo(alf, alf.mol.intor('int1e_r'))
assert abs(pos[2][cAl, cAl] - Al[2]).max() < 0.05 and abs(pos[2][1, 1] - F[2]) < 0.05
oAA, oAF = operators(alf, Al, Al), operators(alf, Al, F)
oFF, oFA = operators(alf, F, F), operators(alf, F, Al)
emp = outside(oAA, occ)
print("AlF occupied energies (eV):", " ".join(f"{x*EV:.1f}" for x in alf.mo_energy[:11]))
ffs = [finite_field(oAF, S) for S in (cAl, cF, val)]
for S, f in zip((cAl, cF, val), ffs):
    assert abs(f - full(oAF, S)).max() < 0.02
total_AF = dia(oAF, occ) + para(oAF, occ, emp)
assert abs(sum(ffs) - total_AF).max() < 0.02
cv, vc = para(oAF, cAl, val)[0, 0], para(oAF, val, cAl)[0, 0]
vc0 = para(oAA, val, cAl)[0, 0]
print(f"probe Al, gauge F, xx: core->valence {cv:.3f}, valence->core {vc:.3f} ppm")
print(f"probe Al, gauge Al, xx: valence->core {vc0:.3f} ppm")
print(f"probe Al, gauge F, xx: finite-field sets {sum(ffs)[0,0]:.3f}, empty-only total {total_AF[0,0]:.3f} ppm")
assert abs(vc0) < 0.25 * abs(vc)
others = cF + val
axr = np.einsum('bjk,j,kmn->bmn', EPS, Al - F, pos)
X = 2 * PPM * np.einsum('acv,bcv->ab', oAA['O'][:, cAl][:, :, others], axr[:, cAl][:, :, others])[0, 0]
def naive(o, S):
    return dia(o, S) + para(o, S, emp)
for name, S in (('Al core', cAl), ('F core', cF), ('valence', val)):
    print(f"probe Al, {name} xx, gauge Al / F: full {full(oAA,S)[0,0]:.2f} / {full(oAF,S)[0,0]:.2f},"
          f" naive {naive(oAA,S)[0,0]:.2f} / {naive(oAF,S)[0,0]:.2f} ppm")
drift_naive = (naive(oAF, cAl) - naive(oAA, cAl))[0, 0]
drift_full = (full(oAF, cAl) - full(oAA, cAl))[0, 0]
drift_val = (full(oAF, val) - full(oAA, val))[0, 0]
print(f"Al core drift xx: naive {drift_naive:.2f}, X formula {X:.2f}, full {drift_full:.2f} ppm")
print(f"valence drift xx, full: {drift_val:.2f} ppm")
# gauge invariance in a finite Gaussian basis is approximate, hence relative tolerances
assert abs(drift_naive - X) < 0.1 * abs(X) and abs(drift_full) < 0.1 * abs(X)
assert abs(drift_val) < 0.3 * abs(X)
assert abs(full(oAF, cF) - full(oAA, cF)).max() < 0.02 * abs(dia(oAF, cF) - dia(oAA, cF)).max()
s_drift = (naive(oFA, cF) - naive(oFF, cF))[0, 0]
print(f"probe F, F 1s naive drift xx (gauge F -> Al): {s_drift:.3f} ppm")
assert abs(s_drift) < 0.1 * abs(X)
remAl = full(oFA, cAl)
print(f"probe F, Al core in AlF: xx {remAl[0,0]:.3f}, zz {remAl[2,2]:.3f}, iso {iso(remAl):.3f} ppm")
assert abs(iso(remAl)) < 0.5

# transferability
al3 = solve('Al 0 0 0', 3)
hf = solve(f'F 0 0 0; H 0 0 {r_hf}')
rows = (('Al in Al3+', operators(al3, zero, zero), core, 5), ('Al in Al+', op_alp, core, 6),
        ('Al in AlF', oAA, cAl, 11), ('F in HF', operators(hf, zero, zero), [0], 5),
        ('F in AlF', oFF, cF, 11))
res = {}
for name, o, S, nocc in rows:
    L, pc = lamb(o, S), iso(para(o, S, outside(o, S)))
    dd = dia(o, S)
    tot = iso(full(o, list(range(nocc))))
    res[name] = (L + pc, tot)
    print(f"{name}: sum<1/r> {3*L/PPM/BOHR:.4f} 1/angstrom, Lamb {L:.3f} ppm")
    print(f"  core para iso {pc:.4f}, core dia zz-xx {dd[2,2]-dd[0,0]:.4f}, total iso {tot:.2f} ppm")
    assert abs(pc) < 0.01 * L
for a, b, tol in (('Al in Al3+', 'Al in Al+', 4.0), ('Al in Al+', 'Al in AlF', 4.0), ('F in HF', 'F in AlF', 0.5)):
    dc, dt = res[b][0] - res[a][0], res[b][1] - res[a][1]
    print(f"{a} -> {b}: core change {dc:.3f} ppm, total change {dt:.2f} ppm")
    assert abs(dc) < tol and abs(dt) > 5 * abs(dc)
print("all tests passed")
```

Printed output:

```
r_e/3 = 9.39313 ppm*angstrom ; alpha^2/3 = 17.75045 ppm
bond lengths: AlF 1.65 angstrom, HF 0.92 angstrom
Al+ Coulomb rounding noise: factorized 3.3e-12 eV, explicit inverse 2.1e-08 eV
Al+ core: sum<1/r> = 81.1686 1/angstrom, sum<r^2> = 1.0593 angstrom^2
Al+ core: Lamb 762.428 ppm, finite field iso 762.428 ppm
  Al+ 1s: energy -1509.38 eV, Lamb 444.937 ppm
  Al+ 2s: energy -115.44 eV, Lamb 82.423 ppm
  Al+ 2p: energy -78.15 eV, Lamb 235.068 ppm
Al+ core at 1.65 angstrom: xx -1.1069, zz 2.2149, iso 0.0004 ppm
  dipole law: xx -1.1075, zz 2.2150 ppm
  gauge at probe: dia xx 84.28, dia+para xx -1.10 ppm
dV = 0.4 eV/angstrom^2 * (r^2): dLamb 1.225e-01, dia zz-xx -5.912e-12, para xx 7.875e-13 ppm
  powers of dV: 0.996, zero, zero
dV = 0.2 eV/angstrom^1 * (z): dLamb -4.901e-05, dia zz-xx 3.296e-06, para xx 2.744e-05 ppm
  powers of dV: 2.000, 2.000, 2.000
dV = 0.4 eV/angstrom^2 * (3z^2-r^2): dLamb -2.672e-04, dia zz-xx 5.338e-03, para xx -2.331e-03 ppm
  powers of dV: 1.996, 1.002, 1.992
AlF Coulomb rounding noise: factorized 6.7e-12 eV, explicit inverse 9.4e-08 eV
AlF occupied energies (eV): -1500.4 -654.6 -106.7 -69.4 -69.4 -69.3 -28.2 -11.1 -9.8 -9.8 -6.3
probe Al, gauge F, xx: core->valence -97.477, valence->core 97.477 ppm
probe Al, gauge Al, xx: valence->core 1.903 ppm
probe Al, gauge F, xx: finite-field sets 399.265, empty-only total 399.265 ppm
probe Al, Al core xx, gauge Al / F: full 761.37 / 761.39, naive 763.28 / 858.86 ppm
probe Al, F core xx, gauge Al / F: full -0.02 / -0.02, naive 2.26 / -0.03 ppm
probe Al, valence xx, gauge Al / F: full -361.87 / -362.10, naive -366.06 / -459.57 ppm
Al core drift xx: naive 95.59, X formula 95.58, full 0.01 ppm
valence drift xx, full: -0.23 ppm
probe F, F 1s naive drift xx (gauge F -> Al): -0.149 ppm
probe F, Al core in AlF: xx -1.204, zz 2.240, iso -0.056 ppm
Al in Al3+: sum<1/r> 81.3718 1/angstrom, Lamb 764.336 ppm
  core para iso 0.0000, core dia zz-xx 0.0000, total iso 764.34 ppm
Al in Al+: sum<1/r> 81.1686 1/angstrom, Lamb 762.428 ppm
  core para iso 0.0000, core dia zz-xx 0.0000, total iso 782.64 ppm
Al in AlF: sum<1/r> 81.1190 1/angstrom, Lamb 761.962 ppm
  core para iso -0.3763, core dia zz-xx 0.0715, total iso 530.07 ppm
F in HF: sum<1/r> 32.3897 1/angstrom, Lamb 304.240 ppm
  core para iso -0.0001, core dia zz-xx -0.0201, total iso 413.02 ppm
F in AlF: sum<1/r> 32.3895 1/angstrom, Lamb 304.239 ppm
  core para iso -0.0000, core dia zz-xx -0.0016, total iso 141.99 ppm
Al in Al3+ -> Al in Al+: core change -1.908 ppm, total change 18.31 ppm
Al in Al+ -> Al in AlF: core change -0.842 ppm, total change -252.57 ppm
F in HF -> F in AlF: core change -0.001 ppm, total change -271.03 ppm
all tests passed
```
